# Why DFT+U can leave a half-occupied localized orbital ungapped

**Question.** A transition-metal oxide has one electron in a localized d orbital on each metal site. A large Hubbard $U$ is added to the density functional, yet the calculation still gives a metal. Why can the correction fail to open a gap, and what does it do to an orbital whose two spin occupations are each one half?

**Answer.** The correction sees the mean occupation of each spin-orbital, not whether the two spins avoid each other. A local moment that points up half of the time and down half of the time has occupations $1/2$ and $1/2$. So does an orbital in an ordinary half-filled band, through which electrons pass independently. In the first case double occupation is rare and adding an electron costs about $U$; in the second it is common. To see what the correction does with this shared input, we derive it from the interaction.

## From the interaction to the correction

Consider one correlated shell with fixed, orthonormal orbitals $\phi_m$. Its occupation matrix for spin $\sigma$ is

$$n^\sigma_{mm'}=\sum_i f_{i\sigma}\langle\phi_m|\psi_{i\sigma}\rangle\langle\psi_{i\sigma}|\phi_{m'}\rangle ,$$

where $f_{i\sigma}$ is the filling of the Kohn–Sham state $\psi_{i\sigma}$. Let $\hat N_\sigma$ count the electrons of spin $\sigma$ in the shell, and let $N_\sigma=\mathrm{Tr}\,n^\sigma$ be its mean. In the simplified interaction, opposite spins repel with energy $U$ and equal spins with $U_{\rm eff}=U-J$:

$$\hat H_{\rm int}=U\hat N_\uparrow\hat N_\downarrow+\frac{U_{\rm eff}}{2}\sum_\sigma\hat N_\sigma(\hat N_\sigma-1).$$

DFT+U averages this as if the electrons were independent. In the basis where $n^\sigma$ is diagonal, with eigenvalues $p_{m\sigma}$, opposite spins give $\langle\hat N_\uparrow\hat N_\downarrow\rangle=N_\uparrow N_\downarrow$. Equal spins give a sum over pairs of different orbitals:

$$\langle\hat N_\sigma(\hat N_\sigma-1)\rangle=\sum_{m\ne m'}p_{m\sigma}p_{m'\sigma}=N_\sigma^2-\mathrm{Tr}(n^\sigma n^\sigma).$$

The base functional already contains an average interaction energy, which must be subtracted. The fully localized choice takes the energy of a shell with definite electron numbers and inserts the mean numbers, with $N=N_\uparrow+N_\downarrow$:

$$E_{\rm dc}=\frac U2N(N-1)-\frac J2\sum_\sigma N_\sigma(N_\sigma-1).$$

Since $N^2=2N_\uparrow N_\downarrow+\sum_\sigma N_\sigma^2$, this is

$$E_{\rm dc}=UN_\uparrow N_\downarrow+\frac{U_{\rm eff}}2\sum_\sigma(N_\sigma^2-N_\sigma).$$

Subtracting it from the averaged interaction cancels both $UN_\uparrow N_\downarrow$ and the $N_\sigma^2$ terms. What remains is the Dudarev correction,

$$E_U=\frac{U_{\rm eff}}2\sum_\sigma\mathrm{Tr}\left(n^\sigma-n^\sigma n^\sigma\right)=\frac{U_{\rm eff}}2\sum_{m\sigma}p_{m\sigma}(1-p_{m\sigma}).$$

The term that couples the two spins has disappeared. The correction penalizes fractional occupation of each spin separately, and $p(1-p)$ is the variance of an occupation that can be only 0 or 1. That variance is $1/4$ at $p=1/2$ whether or not the other spin is correlated with it.

## The potential at half occupation

Now change the matrix by $\delta n^\sigma$. Because the trace is cyclic,

$$\delta\,\mathrm{Tr}(n^\sigma n^\sigma)=\mathrm{Tr}(\delta n^\sigma\,n^\sigma+n^\sigma\,\delta n^\sigma)=2\,\mathrm{Tr}(n^\sigma\delta n^\sigma).$$

Therefore

$$\delta E_U=\sum_\sigma\mathrm{Tr}(V^\sigma\delta n^\sigma),\qquad V^\sigma=U_{\rm eff}\left(\tfrac12\mathbf 1-n^\sigma\right).$$

Varying $\psi_{i\sigma}^*$ turns this matrix into the operator $\sum_{mm'}|\phi_m\rangle V^\sigma_{mm'}\langle\phi_{m'}|$ in the Kohn–Sham equation. If every spin-orbital of the shell has occupation one half, in the sense that $n^\sigma=\frac12\mathbf 1$, then

$$V^\sigma=U_{\rm eff}\left(\tfrac12\mathbf 1-\tfrac12\mathbf 1\right)=0 .$$

This holds for any $U_{\rm eff}$. A self-consistent solution of the base functional with these occupations also solves the corrected equations, with the same levels. If it had no gap before, it has none now.

For $U_{\rm eff}=3.0$ eV, a filled orbital is lowered by $1.5$ eV, an empty one is raised by $1.5$ eV, and a half-filled one does not move. The familiar opening of a gap by $U_{\rm eff}$ is the difference between the first two shifts. It requires that the occupations already differ.

The energy does not vanish with the potential. One orbital has two spin-orbitals, so

$$E_U=\frac{U_{\rm eff}}2\cdot2\cdot\frac12\cdot\frac12=\frac{U_{\rm eff}}4=0.75\ \text{eV}.$$

To see what kind of point this is, keep one electron in the orbital and give it a moment $m$, with $n_\uparrow=(1+m)/2$ and $n_\downarrow=(1-m)/2$. Each spin contributes $n_\sigma(1-n_\sigma)=(1-m^2)/4$, and

$$E_U(m)=\frac{U_{\rm eff}}4(1-m^2).$$

The slope is zero at $m=0$ because the correction has a maximum there. The penalty is largest where the force that would remove it vanishes.

## What "one half" must mean

The condition concerns the whole matrix. Suppose two orbitals have, for one spin,

$$n^\sigma=\begin{pmatrix}1/2&c\\c&1/2\end{pmatrix},\qquad V^\sigma=-U_{\rm eff}\begin{pmatrix}0&c\\c&0\end{pmatrix},$$

with real $c$. Both diagonal occupations are one half, but the eigenvalues of $V^\sigma$ are $\pm U_{\rm eff}c$, and the levels split by $2U_{\rm eff}|c|$. For $c=0.4$ the splitting is $2\times3.0\times0.4=2.4$ eV. The eigenvalues of $n^\sigma$ are $0.9$ and $0.1$: one combination of the orbitals is nearly full and the other nearly empty. The eigenvalues, not the diagonal in a chosen basis, decide whether the shift vanishes.

Nor is a zero shift the same as a zero gap. If bonding has already separated filled from empty states, that gap survives.

Conversely, a nonzero shift need not open a gap. Take an unpolarized crystal with an odd number of electrons per cell, and do not let the cell enlarge. Each spin then has a half-integer number of electrons per cell, while filled bands hold an integer number. At least one band must be partly filled, whatever the common shift. To open a gap, the solution must let the electrons fill whole bands, for instance through a difference of potential between the spins, or through sites or bonds that differ within an enlarged cell.

## A lattice that stays metallic

Take a square lattice with one orbital and one electron per site, nearest-neighbour hopping $t=0.25$ eV and second-neighbour hopping $t_2=0.05$ eV. A fixed, spin-independent band represents the base functional:

$$\varepsilon_{\mathbf k}=a_{\mathbf k}+b_{\mathbf k},$$
$$a_{\mathbf k}=4t_2\cos k_x\cos k_y,\qquad b_{\mathbf k}=-2t(\cos k_x+\cos k_y),$$

with the lattice constant as unit of length. The bandwidth is $2.0$ eV. Freezing the band leaves out the Hartree response to charge transfer between sites, so we consider only solutions with one electron on every site.

Without spin polarization, equivalent sites give $n_\uparrow=n_\downarrow=1/2$ by counting. No symmetry between electrons and holes is needed, and $t_2$ indeed breaks it. The potential is zero and the band remains half filled.

For comparison with magnetic order, describe the same metal in a cell with two sites, A and B. The energies become $a_{\mathbf k}\pm|b_{\mathbf k}|$. The top of the lower band is at $0$, and the bottom of the upper band is at $-4t_2=-0.20$ eV. The bands overlap by $0.20$ eV, so there is no gap even though $U_{\rm eff}$ exceeds the bandwidth.

## How broken symmetry releases the correction

Let the moment alternate, so that spin $\sigma=\pm1$ has occupation $(1+\sigma m)/2$ on A and $(1-\sigma m)/2$ on B. The potentials are

$$V_{A\sigma}=U_{\rm eff}\left(\frac12-\frac{1+\sigma m}2\right)=-\sigma\Delta,\qquad V_{B\sigma}=+\sigma\Delta,$$

with $\Delta=U_{\rm eff}m/2$. The Hamiltonian and its eigenvalues are

$$H_\sigma=\begin{pmatrix}a-\sigma\Delta&b\\b&a+\sigma\Delta\end{pmatrix},\qquad E_\pm=a\pm\sqrt{b^2+\Delta^2}.$$

The direct separation is $2\sqrt{b^2+\Delta^2}$. Its minimum, where $b=0$, is $2\Delta=U_{\rm eff}m$.

The moment must reproduce itself. For spin up, the lower state has weight difference $|A|^2-|B|^2=\Delta/\sqrt{b^2+\Delta^2}$, and the upper state has the opposite value. With Fermi occupations $f_\pm$ and an average over wave vectors,

$$m=\left\langle(f_--f_+)\frac{\Delta}{\sqrt{b^2+\Delta^2}}\right\rangle .$$

This equation always has the solution $m=0$. For a small moment, replace the root by $|b|$ and insert $\Delta=U_{\rm eff}m/2$. The chemical potential does not change to first order, because $m$ and $-m$ differ only by exchanging A and B. One cycle of self-consistency then multiplies the moment by $U_{\rm eff}/U_c$, where

$$U_c=\frac{2}{\left\langle(f_--f_+)/|b|\right\rangle}.$$

At 340 K, $U_c=0.52$ eV. With $U_{\rm eff}=3.0$ eV a small staggered moment therefore grows, but a calculation that starts with exactly no moment, or is forbidden any spin polarization, stays at $m=0$ and metallic. Forbidding only the staggered moment is not enough: in a one-site cell a uniform moment grows once $U_{\rm eff}$ exceeds $1.18$ eV, and at $3.0$ eV the fully polarized state has a gap of $U_{\rm eff}$ minus the bandwidth, $3.0-2.0=1.0$ eV. Its free energy is $0.34$ eV per site below the symmetric state, a smaller gain than that of the staggered state described next.

The ordered solution has $m=0.948$ Bohr magnetons. Temperature enters here only through the Fermi occupations. Fluctuations in the direction of the moments, which would destroy long-range order in this two-dimensional model at 340 K, are left out. The majority and minority occupations are $0.974$ and $0.026$, and their shifts are

$$3.0\,(0.5-0.974)=-1.42\ \text{eV},\qquad 3.0\,(0.5-0.026)=+1.42\ \text{eV}.$$

The smallest direct gap is $2.84$ eV. The band extrema lie at different wave vectors, and for these parameters the second-neighbour term lowers the upper edge by $4t_2$. The indirect gap is therefore $2.845-0.200=2.645$ eV. The grid of wave vectors used for the output just misses the band extrema and gives $2.646$ eV, larger by $0.001$ eV.

The ordered state is also lower in free energy, by $0.42$ eV per site. Its correction energy is $0.75(1-0.948^2)=0.076$ eV, a gain of $0.674$ eV over the symmetric state. The part of this gain that does not appear in the free energy, $0.674-0.418\approx0.26$ eV, is the cost in band energy and electronic entropy. The same $U_{\rm eff}$ thus gives either a metal or an insulator, depending on the symmetry allowed to the solution.

## What the unpolarized solution misses

Magnetic order is not the only way to have a gap. Let an isolated site have energies $0$, $0$ and $U_{\rm eff}$ for zero, one and two electrons; the common orbital energy cancels below. With one orbital there is no separate $J$, so $U_{\rm eff}$ serves as the repulsion. The charge gap is

$$E(2)+E(0)-2E(1)=U_{\rm eff}=3.0\ \text{eV},$$

even if the spin is up or down with equal probability. The unpolarized DFT+U level, half filled for both spins, has no gap.

Two sites joined by $t$ show the same failure in a nonmagnetic ground state. One electron has energy $E(1)=-t$. Three electrons are one hole in a full pair, with $E(3)=U_{\rm eff}-t$. For two electrons in a singlet, the basis is the symmetric state with one electron on each site, of energy 0, and the symmetric state with both on one site, of energy $U_{\rm eff}$. Four hopping processes, each of amplitude $-t$, connect the configurations. With both states normalized by $1/\sqrt2$, the coupling is $4(-t)/2=-2t$, so

$$E(2)=\frac12\left(U_{\rm eff}-\sqrt{U_{\rm eff}^2+16t^2}\right).$$

The charge gap follows:

$$E(3)+E(1)-2E(2)=\sqrt{U_{\rm eff}^2+16t^2}-2t.$$

Its value is $\sqrt{9+1}-0.5=2.66$ eV. By spin and site symmetry all four occupations are $1/2$. The potential of the unpolarized correction is therefore zero, and DFT+U leaves the bonding–antibonding gap $2t=0.50$ eV, which is $2.16$ eV too small for this model.

The missing information is the double occupation $d=\langle\hat n_\uparrow\hat n_\downarrow\rangle$. Independent electrons give $d=1/4$; the exact pair gives $d=0.013$. With mean charge one and $\hat n_\sigma^2=\hat n_\sigma$, the charge variance of a site is

$$\langle(\hat n_\uparrow+\hat n_\downarrow)^2\rangle-1=\frac12+\frac12+2d-1=2d.$$

It falls from $0.5$ to $0.026$, while the variance of each separate spin remains $1/4$. The correlated pair has almost no charge fluctuation, but $E_U$ still charges it the full penalty for fractional occupation.

The spin energy is much smaller than the charge gap. The triplet has energy 0, because the Pauli principle forbids hopping, and lies $-E(2)=0.081$ eV above the singlet. This is $2.8\,k_BT$ at 340 K, so spins can be thermally excited while the charge gap is still far larger than $k_BT$. Opposite static moments on the two sites would open a large gap in DFT+U as well. The levels are then $\pm\sqrt{t^2+\Delta^2}$, with $\Delta=U_{\rm eff}m/2$ and, with only the lower level filled, $m=\Delta/\sqrt{t^2+\Delta^2}$. Together these give $\sqrt{t^2+\Delta^2}=U_{\rm eff}/2$, which has a solution with nonzero moment only for $U_{\rm eff}>2t$. That holds here, so the gap is $U_{\rm eff}=3.0$ eV, compared with the exact $2.66$ eV. This gap is much closer than $0.50$ eV, but it is obtained by replacing a fluctuating moment with a static one.

## Relation to vanadium dioxide switches

Vanadium dioxide has one d electron per vanadium and switches near 340 K. A bandwidth of 2 eV and a $U_{\rm eff}$ of 3 eV are rough typical values for such an oxide. The square lattice is not its structure, however, and the ordered gap of 2.645 eV is no prediction for it: the measured gap of the insulating phase is roughly 0.6 eV. That phase has paired vanadium atoms and no long-range magnetic order. The assumption most clearly broken is that of a single orbital on evenly spaced, unpaired sites.

The other orbitals matter in two ways. If one electron is shared equally by three $t_{2g}$ orbitals and two spins, each occupation is $1/6$, and all six levels rise by $3.0(1/2-1/6)=1.0$ eV. This common shift does not separate them. If instead one orbital is half filled for each spin and its neighbour is empty, the first does not move and the second rises by $1.5$ eV. Suppose pairing has already split off a bonding band, but a second band still overlaps it and holds some of its electrons. A relative shift of this kind can then empty the second band and open a gap without magnetism. A gap found in unpolarized DFT+U is then due to orbital polarization combined with pairing, not to a splitting of the half-filled orbital by $U_{\rm eff}$.

Oxygen covalency moves the occupation away from one half. With an oxygen level 3.0 eV below the d level and a hopping of 1.0 eV between them, the self-consistent d occupation is $0.537$ per spin, and the common shift is $-0.11$ eV. The Fermi level remains inside a band, $0.61$ eV above its bottom and $1.22$ eV below its top. The shift is no longer zero, but the metal survives for the counting reason given above.

A spin-polarized base functional adds its own exchange splitting. An exchange parameter of 0.7 eV raises the indirect gap of the ordered model from $2.645$ to $3.37$ eV. It leaves the unpolarized solution untouched, since it acts on the difference between the spins.

When a DFT+U calculation of such an oxide stays metallic, the eigenvalues of the occupation matrices therefore tell more than the size of $U_{\rm eff}$. If the orbital that forms the band at the Fermi level has an eigenvalue near one half for both spins, a larger $U_{\rm eff}$ shifts that orbital only by $U_{\rm eff}$ times the small distance from one half, equally for both spins. In the covalent model above the shift goes from $-0.11$ eV to $-0.24$ eV when $U_{\rm eff}$ is doubled, far less than $U_{\rm eff}/2$. Starting from different spin or orbital patterns, in a cell large enough to hold them, can reveal a lower solution, though it cannot prove that none exists. If the real insulator has fluctuating moments without order, a large cell with disordered static moments of zero sum may also give a gap, but it replaces the fluctuation by a frozen pattern. Describing the fluctuation itself calls for a method that treats the correlation between the two spins explicitly. The numerical output below lists the main values for both lattice solutions and for the exact and unpolarized dimer.

## Calculated quantities

```
INPUTS (round model values)
Coulomb U: 3.700 eV
exchange J: 0.700 eV
Ueff = U - J: 3.000 eV
first-neighbour hopping t: 0.250 eV
second-neighbour hopping: 0.050 eV
bandwidth on the k grid: 1.998 eV
temperature: 340 K
thermal energy kT: 0.0293 eV
LOCAL CORRECTION
largest shift at n = 1/2 identity: 0.000000 eV
correction energy per half-filled orbital: 0.750 eV
shift of a filled level: -1.500 eV
shift of an empty level: 1.500 eV
off-diagonal occupation in counterexample: 0.400
level splitting in counterexample: 2.400 eV
LATTICE, SYMMETRIC SOLUTION
occupation per spin-orbital: 0.500000
largest shift: 0.000000 eV
folded-band gap (negative = overlap): -0.199 eV
LATTICE, ANTIFERROMAGNETIC SOLUTION
threshold Ueff for small staggered moment: 0.524 eV
staggered moment m: 0.948 Bohr magnetons
majority occupation: 0.974
minority occupation: 0.026
majority shift: -1.422 eV
minority shift: 1.422 eV
smallest direct gap: 2.845 eV
indirect gap: 2.646 eV
free energy minus symmetric, per site: -0.418 eV
HUBBARD DIMER AND ISOLATED SITE
isolated-site charge gap: 3.000 eV
exact dimer occupation per spin-orbital: 0.500
exact dimer double occupancy per site: 0.0128
exact dimer charge gap: 2.662 eV
unpolarized DFT+U dimer gap: 0.500 eV
gap missed in dimer: 2.162 eV
NEGLECTED EFFECTS
base-functional exchange parameter: 0.700 eV
ordered indirect gap with base exchange: 3.372 eV
oxygen level relative to d level: -3.000 eV
oxygen-metal hopping: 1.000 eV
d occupation per spin with covalency: 0.537
common d shift with covalency: -0.111 eV
Fermi level above bottom of its band: 0.608 eV
Fermi level below top of its band: 1.220 eV
common shift, one electron in three t2g: 1.000 eV
shift of empty orbital beside half-filled one: 1.500 eV
dimer singlet-triplet splitting: 0.0811 eV
singlet-triplet splitting / kT: 2.77
```
